**Drude-Smith conductivity with c = -1: zero dc value and peak at ωτ = 1**

The program tests that the real part of the Drude-Smith conductivity vanishes at zero frequency and has its maximum σ0/2 at ωτ = 1. Here σ0 = ne²τ/m, n is the carrier density, m the effective mass, τ the relaxation time, and c the fraction of velocity kept after the first collision. The impulse current is built from a master equation for the number of collisions and transformed numerically. Assertions compare the result with the closed forms and check the peak, the half-height points, the spectral weight and the peak formula for incomplete backscattering. Further assertions cover the static polarizability, the matched classical grain width, the hot limit of the quantum box, the degeneracy correction and the depolarization shift at constant lattice permittivity. For rough ZnO grain-film parameters, the output gives a peak of 1.69 S/cm at 5.3 THz. It also shows a quantum static polarizability about half the classical one and, at 5.3 THz only, a lattice background of 21% of the carrier peak. In the same phonon model this background rises steeply with frequency and exceeds the carrier term by ωτ = 1.5, so the sum of the two conductivities shows no separate carrier peak. The tunnelling and field-strength figures are printed estimates without a separate assertion. The tunnelling figures assume the free-electron mass in a 1 eV barrier and change by orders of magnitude with either input.

## Program and output

```python
# Result under test: the Drude-Smith conductivity with c = -1 has zero dc value,
# and its real part has its maximum sigma0/2 at omega*tau = 1.
# Convention exp(-i omega t); x = omega*tau; s = t/tau; sigma0 = n e^2 tau/m.
# c = fraction of the initial velocity kept after the first collision;
# after two or more collisions no memory is kept.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, eigh_tridiagonal
from scipy.optimize import minimize_scalar, brentq
from scipy.special import logsumexp
import mpmath as mp

# Collision-number probabilities from the master equation (0, 1, 2 or more)
rates = np.array([[-1.0, 0.0, 0.0], [1.0, -1.0, 0.0], [0.0, 1.0, 0.0]])
nodes, weights = np.polynomial.legendre.leggauss(800)
s_nodes = 25.0 * (nodes + 1.0)
s_weights = 25.0 * weights
prob = np.array([expm(rates * s)[:, 0] for s in s_nodes])


def response(x, c=-1.0):
    """sigma/sigma0 as the numerical transform of the impulse current."""
    current = prob[:, 0] + c * prob[:, 1]
    return np.sum(s_weights * current * np.exp(1j * x * s_nodes))


def closed_real(x):
    return 2 * x**2 / (1 + x**2)**2


def closed_imag(x):
    return x * (x**2 - 1) / (1 + x**2)**2


def find_peak(c):
    found = minimize_scalar(lambda x: -response(x, c).real,
                            bounds=(0.2, 3.0), method="bounded",
                            options={"xatol": 1e-9})
    return found.x, -found.fun


# Impulse current and displacement after a kick
assert np.allclose(prob[:, 0] - prob[:, 1],
                   np.exp(-s_nodes) * (1 - s_nodes), atol=1e-11)
for s_end in (0.5, 1.0, 3.0):
    moved = quad(lambda s: expm(rates * s)[0, 0] - expm(rates * s)[1, 0],
                 0, s_end)[0]
    assert abs(moved - s_end * np.exp(-s_end)) < 1e-9

# Closed forms, for several c and over a wide frequency range
for c in (-1.0, -0.95, -0.6, 0.0):
    for x in (0.0, 0.1, 0.7, 1.0, 2.5, 15.0):
        formula = (1 + c / (1 - 1j * x)) / (1 - 1j * x)
        assert abs(response(x, c) - formula) < 1e-9
x_grid = np.linspace(0, 20, 801)
sampled = np.array([response(x) for x in x_grid])
assert np.allclose(sampled.real, closed_real(x_grid), atol=1e-9)
assert np.allclose(sampled.imag, closed_imag(x_grid), atol=1e-9)

# Zero dc value, peak, half-height points and spectral weight
dc_value = response(0.0).real
x_peak, height = find_peak(-1.0)
assert abs(dc_value) < 1e-10
assert abs(x_peak - 1) < 1e-5 and abs(height - 0.5) < 1e-9
assert sampled.real.max() <= 0.5 + 1e-9
x_low = brentq(lambda x: response(x).real - height / 2, 0.05, 1)
x_high = brentq(lambda x: response(x).real - height / 2, 1, 10)
assert abs(x_low - (np.sqrt(2) - 1)) < 1e-7
assert abs(x_high - (np.sqrt(2) + 1)) < 1e-7
area = quad(closed_real, 0, np.inf)[0]
area_drude = quad(lambda x: 1 / (1 + x**2), 0, np.inf)[0]
assert abs(area - area_drude) < 1e-7 and abs(area - np.pi / 2) < 1e-7

# Sensitivity to incomplete backscattering
for c in (-0.95, -0.8, -0.6):
    x_c, height_c = find_peak(c)
    assert abs(x_c - np.sqrt((1 + 3 * c) / (c - 1))) < 1e-5
    assert abs(height_c - (1 - c)**2 / (-8 * c)) < 1e-9
c_test = -0.95
x_test, height_test = find_peak(c_test)
dc_test = response(0.0, c_test).real

# Example: rough typical parameters of a film of weakly connected ZnO grains
e, hbar, kB, eps0 = const.e, const.hbar, const.k, const.epsilon_0
mass_ratio, tau, density, temperature = 0.25, 30e-15, 1e23, 300.0
mass = mass_ratio * const.m_e
kT = kB * temperature
mobility = e * tau / mass
sigma0 = density * e * mobility
omega_peak = x_peak / tau
frequency = omega_peak / (2 * np.pi)
chi_static = sigma0 * tau / eps0
x_small = 1e-3
chi_numeric = -sigma0 * response(x_small).imag / (eps0 * x_small / tau)
assert abs(chi_numeric / chi_static - 1) < 1e-5

# Grain width that gives a classical thermal electron the same polarizability
width = np.sqrt(12 * kT / mass) * tau
force = 0.01 * kT / width
norm = quad(lambda u: np.exp(force * width * u / kT), -0.5, 0.5)[0]
mean_u = quad(lambda u: u * np.exp(force * width * u / kT),
              -0.5, 0.5)[0] / norm
assert abs(mean_u * width / force / (tau**2 / mass) - 1) < 1e-4


def quantum_ratio(temp):
    """Static polarizability of the quantum box over the classical value."""
    count, tilt = 400, 0.1
    step = width / (count + 1)
    hop = hbar**2 / (2 * mass * step**2) / (kB * temp)
    position = np.arange(1, count + 1) / (count + 1) - 0.5
    off = -hop * np.ones(count - 1)
    log_z = []
    for strength in (0.0, tilt):
        levels = eigh_tridiagonal(2 * hop - strength * position, off,
                                  eigvals_only=True)
        log_z.append(logsumexp(-levels))
    return 24 * (log_z[1] - log_z[0]) / tilt**2


def thermal_wavelength(temp):
    return const.h / np.sqrt(2 * np.pi * mass * kB * temp)


hot = 100 * temperature
hot_estimate = (1 - thermal_wavelength(hot) / (2 * width))**2
assert abs(quantum_ratio(hot) - hot_estimate) < 0.005
box_ratio = quantum_ratio(temperature)
level_gap = 3 * (np.pi * hbar / width)**2 / (2 * mass)

# Degeneracy: Fermi-Dirac value of n/(dn/d eta) in place of 1
filling = density * thermal_wavelength(temperature)**3 / 2
fugacity = brentq(lambda z: float(-mp.polylog(1.5, -z).real) - filling,
                  1e-8, 0.9)
degeneracy = filling / float(-mp.polylog(0.5, -fugacity).real)
assert abs(degeneracy - (1 + filling / 2**1.5)) < 0.001

# Lattice absorption: one optical phonon with rough ZnO values
eps_high, eps_phonon, f_phonon, f_damping = 3.7, 4.3, 12e12, 0.5e12
eps_lattice = eps_high + eps_phonon * f_phonon**2 / (
    f_phonon**2 - frequency**2 - 1j * f_damping * frequency)
sigma_lattice = eps0 * omega_peak * eps_lattice.imag

# Depolarization of a spherical grain in vacuum, mean-field estimate
eps_back = eps_lattice.real


def grain_power(x):
    sigma = sigma0 * response(x)
    eps_grain = eps_back + 1j * sigma / (eps0 * x / tau)
    return sigma.real * abs(3 / (eps_grain + 2))**2


depol = chi_static / (eps_back + 2)
shifted = minimize_scalar(lambda x: -grain_power(x) / sigma0,
                          bounds=(0.3, 3), method="bounded",
                          options={"xatol": 1e-9})
assert abs(shifted.x - np.sqrt(1 + depol)) < 1e-5
relative_height = grain_power(shifted.x) / (
    sigma0 * (3 / (eps_back + 2))**2)
assert abs(relative_height - 0.5) < 1e-8

# Tunnelling between grains (exponential factor only) and field strength
gap, barrier, field = 1e-9, 1.0 * e, 1e5
kappa = np.sqrt(2 * const.m_e * barrier) / hbar
attempts = np.sqrt(2 * kT / (np.pi * mass)) / (2 * width)
hop_rate = attempts * np.exp(-2 * kappa * gap)
hop_mobility = e * (width + gap)**2 * hop_rate / kT
field_ratio = e * field * width / kT

print("MODEL, c = -1 (conductivities in units of sigma0)")
print(f"dc value, magnitude: {abs(dc_value):.10f}")
print(f"peak position omega*tau: {x_peak:.5f}")
print(f"peak height: {height:.6f}")
print(f"half-height omega*tau: {x_low:.5f} and {x_high:.5f}")
print(f"area over omega*tau: {area:.6f}; Drude: {area_drude:.6f}")
print("omega*tau   Re      Im      Drude Re")
for x in (0.1, 0.5, 1.0, 2.0, 10.0):
    value = response(x)
    imag = round(value.imag, 4) + 0.0
    print(f"{x:6.1f}  {value.real:7.4f} {imag:8.4f} "
          f"{response(x, 0.0).real:8.4f}")
print(f"for c = {c_test}: dc {dc_test:.4f}, peak {height_test:.5f}"
      f" at omega*tau {x_test:.4f}")
print("EXAMPLE, rough ZnO grain-film parameters")
print(f"effective mass: {mass_ratio} electron masses")
print(f"relaxation time: {tau*1e15:.0f} fs")
print(f"carrier density: {density*1e-6:.1e} cm^-3")
print(f"temperature: {temperature:.0f} K; kT: {kT/e*1e3:.2f} meV")
print(f"in-grain Drude mobility: {mobility*1e4:.1f} cm2/Vs")
print(f"sigma0: {sigma0/100:.3f} S/cm")
print(f"peak conductivity: {height*sigma0/100:.3f} S/cm")
print(f"peak frequency: {frequency/1e12:.3f} THz")
print(f"peak photon energy: {hbar*omega_peak/e*1e3:.2f} meV")
print(f"half-height frequencies: {x_low/tau/(2*np.pi)/1e12:.3f}"
      f" and {x_high/tau/(2*np.pi)/1e12:.3f} THz")
print(f"static permittivity contribution: {chi_static:.3f}")
print(f"matched grain width: {width*1e9:.2f} nm")
print(f"electrons per cubic grain: {density*width**3:.3f}")
print("NEGLECTED EFFECTS")
print(f"photon energy / kT at peak: {hbar*omega_peak/kT:.3f}")
print(f"lowest level gap in grain: {level_gap/e*1e3:.2f} meV")
print(f"quantum/classical static polarizability: {box_ratio:.3f}")
print(f"Fermi-Dirac factor on kT: {degeneracy:.4f}")
print(f"phonon: {f_phonon/1e12:.1f} THz, damping"
      f" {f_damping/1e12:.1f} THz")
print(f"high-frequency permittivity: {eps_high},"
      f" phonon part: {eps_phonon}")
print(f"lattice permittivity at peak: {eps_back:.2f}")
print(f"lattice conductivity at peak: {sigma_lattice/100:.3f} S/cm")
print(f"lattice / carrier peak: {sigma_lattice/(height*sigma0):.3f}")
print(f"depolarization parameter a: {depol:.4f}")
print(f"depolarized peak omega*tau (lattice permittivity fixed): {shifted.x:.4f}")
print(f"tunnel gap: {gap*1e9:.1f} nm; barrier: {barrier/e:.1f} eV")
print(f"tunnelling mobility: {hop_mobility*1e4:.2e} cm2/Vs")
print(f"tunnelling dc / sigma0: {hop_mobility/mobility:.2e}")
print(f"probe field: {field/1e5:.1f} kV/cm")
print(f"grain potential drop / kT: {field_ratio:.4f}")
print("done: every assertion held")
```

Running it gives:

```
MODEL, c = -1 (conductivities in units of sigma0)
dc value, magnitude: 0.0000000000
peak position omega*tau: 1.00000
peak height: 0.500000
half-height omega*tau: 0.41421 and 2.41421
area over omega*tau: 1.570796; Drude: 1.570796
omega*tau   Re      Im      Drude Re
   0.1   0.0196  -0.0970   0.9901
   0.5   0.3200  -0.2400   0.8000
   1.0   0.5000   0.0000   0.5000
   2.0   0.3200   0.2400   0.2000
  10.0   0.0196   0.0970   0.0099
for c = -0.95: dc 0.0500, peak 0.50033 at omega*tau 0.9740
EXAMPLE, rough ZnO grain-film parameters
effective mass: 0.25 electron masses
relaxation time: 30 fs
carrier density: 1.0e+17 cm^-3
temperature: 300 K; kT: 25.85 meV
in-grain Drude mobility: 211.1 cm2/Vs
sigma0: 3.382 S/cm
peak conductivity: 1.691 S/cm
peak frequency: 5.305 THz
peak photon energy: 21.94 meV
half-height frequencies: 2.197 and 12.808 THz
static permittivity contribution: 1.146
matched grain width: 14.02 nm
electrons per cubic grain: 0.275
NEGLECTED EFFECTS
photon energy / kT at peak: 0.849
lowest level gap in grain: 22.97 meV
quantum/classical static polarizability: 0.497
Fermi-Dirac factor on kT: 1.0113
phonon: 12.0 THz, damping 0.5 THz
high-frequency permittivity: 3.7, phonon part: 4.3
lattice permittivity at peak: 9.04
lattice conductivity at peak: 0.361 S/cm
lattice / carrier peak: 0.213
depolarization parameter a: 0.1038
depolarized peak omega*tau (lattice permittivity fixed): 1.0506
tunnel gap: 1.0 nm; barrier: 1.0 eV
tunnelling mobility: 1.19e-02 cm2/Vs
tunnelling dc / sigma0: 5.63e-05
probe field: 1.0 kV/cm
grain potential drop / kT: 0.0542
done: every assertion held
```
